# Subband Shift from Gate-Screened Charge in a Frozen Fang-Howard Layer

Electrons in a silicon channel sit a short distance behind the oxide, and this distance lowers the gate capacitance. A natural first estimate treats the layer as a sheet at its mean depth. This problem finds what the spread of the layer does to that estimate.

**Setting and conventions.** The semiconductor fills $z>0$ and has absolute permittivity $\varepsilon$. The oxide and a metal gate lie at $z<0$. One subband is occupied, with $N$ electrons per area and the normalized Fang-Howard orbital and density

$$\phi(z)=\sqrt{\tfrac{b^3}{2}}\;z\,e^{-bz/2},\qquad f(z)=\phi^2=\tfrac{b^3}{2}z^2e^{-bz}.$$

The centroid is $\bar z=\int_0^\infty zf\,dz=(b^3/2)(3!/b^4)=3/b$. The orbital vanishes at the oxide (hard wall). The charge is uniform along the interface and the electrons interact through their mean (Hartree) potential. $V(z)$ is the potential energy of an electron, and the subband energy $E_0$ is measured from the band edge at $z=0$. SI electrostatics is used because the result enters a capacitance.

### (a) The potential of added electrons

*Add $\delta N$ electrons per area with the shape $f$ frozen and the depletion charge fixed. All field lines of the added charge end on the gate. Find the change $\delta V(z)-\delta V(0)$.*

**Solution.** The added charge density is $-e\,\delta N f(z)$, so Gauss's law for the added field $F$ along $z$ reads $dF/dz=-e\,\delta N f/\varepsilon$. No added field line runs deep into the semiconductor, hence $F(\infty)=0$. Integrating from $z$ to infinity gives

$$F(z)=\frac{e\,\delta N}{\varepsilon}S(z),\qquad S(z)=\int_z^\infty f(z')\,dz'.$$

$S(z)$ is the fraction of electrons deeper than $z$. The force on an electron is $-eF=-d\,\delta V/dz$, so

$$\frac{d\,\delta V}{dz}=\frac{e^2\delta N}{\varepsilon}S(z).$$

With $x=bz$, two integrations by parts give

$$S=\int_x^\infty\tfrac12t^2e^{-t}dt=e^{-x}\left(1+x+\tfrac12x^2\right).$$

To integrate once more, use

$$\int_0^x e^{-t}dt=1-e^{-x},\qquad \int_0^x te^{-t}dt=1-e^{-x}(1+x),$$
$$\int_0^x\tfrac12t^2e^{-t}dt=1-e^{-x}\left(1+x+\tfrac12x^2\right).$$

Their sum gives

$$\delta V(z)-\delta V(0)=\frac{e^2\delta N}{\varepsilon b}\left[3-e^{-x}\left(3+2x+\tfrac12x^2\right)\right].$$

Far behind the layer this tends to $3e^2\delta N/(\varepsilon b)=e^2\bar z\,\delta N/\varepsilon$. The centroid over the permittivity therefore measures the potential rise across the whole layer. Most electrons sit where only part of that rise has built up.

### (b) The subband shift

*Find $\delta E_0$ as a fraction of $e^2\bar z\,\delta N/\varepsilon$. For which starting potential is this also the exact first-order shift of an energy level?*

**Solution.** With the orbital frozen, its kinetic energy and its energy in the depletion field do not change. What remains is the mean of the added potential:

$$\delta E_0=\int_0^\infty f(z)\,[\delta V(z)-\delta V(0)]\,dz
=\frac{e^2\delta N}{\varepsilon}\int_0^\infty f(z)\int_0^zS(z')\,dz'\,dz.$$

Exchange the order of integration. For a given $z'$, the variable $z$ runs from $z'$ to infinity, and the integral of $f$ over that range is $S(z')$. Thus

$$\delta E_0=\frac{e^2\delta N}{\varepsilon}\int_0^\infty S^2\,dz.$$

Squaring the polynomial in $S$ gives

$$S^2=e^{-2x}\left(1+2x+2x^2+x^3+\tfrac14x^4\right).$$

With $\int_0^\infty x^ne^{-2x}dx=n!/2^{n+1}$, the five terms integrate to

$$\tfrac12+\tfrac12+\tfrac12+\tfrac38+\tfrac3{16}=\tfrac{33}{16}.$$

Since $dz=dx/b$ and $1/b=\bar z/3$,

$$\int_0^\infty S^2dz=\frac{33}{16b}=\frac{11}{16}\bar z,\qquad
\boxed{\delta E_0=\frac{11}{16}\,\frac{e^2\bar z}{\varepsilon}\,\delta N.}$$

First-order perturbation theory gives the same mean value whenever $\phi$ is an eigenstate of the starting potential. To find that potential, differentiate $\phi$ twice:

$$\frac{\phi''}{\phi}=\frac{b^2}{4}-\frac bz.$$

The Schrödinger equation with mass $m$ normal to the interface is then satisfied by

$$V_{\rm host}=-\frac{\hbar^2b}{2mz},\qquad E=-\frac{\hbar^2b^2}{8m}.$$

The orbital has no node, so it is the ground state. Numerical diagonalization of this host, with a small multiple of the added potential switched on in both signs, gives the factor 0.687503, against $11/16=0.6875$. In a real channel the starting potential is different, and $E_0$ is then the energy expectation value of a trial orbital.

### (c) Where the missing part goes

*Interpret the factor through pairs of electrons. How does it change for another density shape, and for charge added behind the layer?*

**Solution.** Draw two depths $z_1,z_2$ independently from $f$. The probability that both exceed $s$ is $S(s)^2$, and the integral of this probability over $s$ is the mean of the smaller depth:

$$\int_0^\infty S^2ds=\langle\min(z_1,z_2)\rangle
=\bar z-\tfrac12\langle|z_1-z_2|\rangle.$$

The last form follows from $\min(z_1,z_2)=\tfrac12(z_1+z_2)-\tfrac12|z_1-z_2|$. An added electron at $z_2$ produces a field between itself and the gate. It therefore raises the energy of an electron at $z_1$, relative to the surface, in proportion to the part of the depth that both share. The missing $5/16$ is half the mean separation of two electrons divided by the centroid. Direct numerical averaging of the separation gives 0.3125.

The factor depends on the shape. For a sheet at one depth the separation is zero and the factor is 1. For an exponential density $f=ae^{-az}$, one has $S=e^{-az}$, $\int S^2dz=1/(2a)$ and $\bar z=1/a$, so the factor is $1/2$.

The place of the added charge matters as well. Suppose $\delta N_d$ negative acceptors per area are added far behind the layer. Their field is uniform across the layer, the added potential is $e^2\delta N_d\,z/\varepsilon$, and its mean is

$$\delta E_0=\frac{e^2\bar z}{\varepsilon}\,\delta N_d.$$

Depletion charge thus carries the full centroid value, while charge added within the frozen layer carries $11/16$ of it.

### (d) The gate capacitance

*An oxide of thickness $t_{ox}$ and permittivity $\varepsilon_{ox}$ separates the channel from an ideal metal gate. Find the capacitance per area for the frozen shape at temperature $T$.*

**Solution.** The applied voltage changes the difference between the Fermi level of the channel and that of the gate. Three terms contribute to this difference.

First, there is no added charge at the interface, so the displacement is continuous and equals $e\,\delta N$ in the oxide. The surface band edge rises relative to the gate by $e^2t_{ox}\delta N/\varepsilon_{ox}$.

Second, the subband rises relative to that edge by the result of (b).

Third, the Fermi level moves relative to the subband. Let $D$ be the two-dimensional density of states, including spin and valleys, and $\mu_k$ the Fermi level measured from $E_0$. Integrating the Fermi function over energy gives

$$N=D\,kT\ln\left(1+e^{\mu_k/kT}\right)\;\Rightarrow\;
\mu_k=kT\ln\left(e^{N/DkT}-1\right),$$

$$\frac{d\mu_k}{dN}=\frac1D\,\frac{e^{N/DkT}}{e^{N/DkT}-1}=\frac{1}{D\left(1-e^{-N/DkT}\right)}.$$

At low temperature this tends to $1/D$, the usual quantum-capacitance term. For a dilute layer it tends to $kT/N$.

Dividing the sum of the three rises by $e^2\delta N$ gives

$$\frac1C=\frac{t_{ox}}{\varepsilon_{ox}}+\frac{11}{16}\frac{\bar z}{\varepsilon}
+\frac{1}{e^2D\left(1-e^{-N/DkT}\right)}.$$

The middle term agrees with the field energy. The electrons' own field stores

$$\frac{\varepsilon}{2}\int_0^\infty F^2dz=\frac{e^2N^2}{2\varepsilon}\int_0^\infty S^2dz$$

per area in the semiconductor, and its second derivative with respect to $N$ is $e^2(11/16)\bar z/\varepsilon$.

### (e) Letting the shape relax

*The orbital does respond to the added field. Let $b$ minimize the total energy at fixed depletion density $N_d$, and find the new factor.*

**Solution.** The kinetic energy per electron is

$$\frac{\hbar^2}{2m}\int_0^\infty\phi'^2dz=\frac{\hbar^2}{2m}\,\frac{b^2}{2}\int_0^\infty\left(1-\frac x2\right)^2e^{-x}dx
=\frac{\hbar^2b^2}{8m},$$

because the last integral is $1-1+\tfrac12=\tfrac12$. The depletion field, taken as uniform across the layer, contributes $3e^2N_d/(\varepsilon b)$. The Hartree term in the level is $33e^2N/(16\varepsilon b)$. In the total energy it must be halved, so that each pair counts once. The total energy per electron is therefore

$$w=\frac{\hbar^2b^2}{8m}+\frac{e^2}{\varepsilon b}\left(3N_d+\frac{33}{32}N\right).$$

Setting $\partial w/\partial b=0$ gives

$$b^3=\frac{12me^2}{\varepsilon\hbar^2}M,\qquad M=N_d+\frac{11}{32}N.$$

The level contains the other half of the Hartree term: $E_0=w+33e^2N/(32\varepsilon b)$. Since $w$ is stationary in $b$, only the second term contributes to

$$\frac{\partial E_0}{\partial b}=-\frac{33e^2N}{32\varepsilon b^2}.$$

Differentiating $b^3\propto M$ gives $3b^2\,db/dN=b^3(11/32)/M$, or $db/dN=11b/(96M)$. Adding the direct and the indirect change,

$$\frac{dE_0}{dN}=\frac{33e^2}{16\varepsilon b}-\frac{33e^2N}{32\varepsilon b^2}\,\frac{11b}{96M}
=\frac{11}{16}\,\frac{e^2\bar z}{\varepsilon}\left[1-\frac{11N}{192M}\right].$$

The added field presses the layer towards the oxide, so the level rises less. For $N\ll N_d$ the bracket tends to 1 and the frozen factor returns. Without depletion charge, $M=11N/32$, the bracket is $5/6$ and the factor is $55/96\approx0.573$. Within this trial family, then, the factor lies between $55/96$ and $11/16$. The orbital can follow any change that is slow compared with the frequency set by the subband spacing. In a silicon channel this spacing is about 0.1 eV, which corresponds to more than 20 THz, so every ordinary gate signal is slow. For a measured capacitance the relaxed factor therefore replaces $11/16$ in (d), and the frozen result is a first step towards it.

### (f) A silicon channel under a high-k stack

*Take (100) silicon at 300 K with $N=10^{13}$ cm$^{-2}$ and $N_d=3\times10^{12}$ cm$^{-2}$, under 0.5 nm of SiO$_2$ and 2 nm of HfO$_2$. The relative permittivities are 11.7, 3.9 and 20. The mass normal to the interface is $0.916\,m_0$, and the two occupied valleys have in-plane mass $0.19\,m_0$. Find the effect of $10^{12}$ cm$^{-2}$ added electrons and the capacitance.*

**Solution.** The formula for $b$ gives 2.431 nm$^{-1}$, hence $\bar z=3/2.431=1.234$ nm. The mean smaller depth is $(11/16)(1.234)=0.848$ nm. The level consists of

$$E_0=61.4+57.3+131.2=249.9\ \text{meV}$$

from kinetic, depletion and Hartree energy.

Both rises can be read from these parts. The depletion energy is the full centroid value for $3\times10^{12}$ cm$^{-2}$, so $10^{12}$ cm$^{-2}$ gives $57.26/3=19.09$ meV. The Hartree energy belongs to $10^{13}$ cm$^{-2}$, so with a frozen shape $10^{12}$ cm$^{-2}$ gives $131.2/10=13.12$ meV. Their ratio is 0.687.

The stack is equivalent to $0.5+2(3.9/20)=0.89$ nm of SiO$_2$, which gives a rise of 41.29 meV. The density-of-states term gives 6.90 meV. This value, like the relaxed rise below, is the slope at $N=10^{13}$ cm$^{-2}$ times $10^{12}$ cm$^{-2}$, as a differential capacitance requires. The finite step to $1.1\times10^{13}$ cm$^{-2}$ gives 6.83 meV here and 11.8 meV for the relaxed rise. The added charge is 0.1602 µC/cm$^2$, so

$$C=\frac{0.1602\ \text{µC/cm}^2}{(41.29+13.12+6.90)\ \text{mV}}=2.61\ \text{µF/cm}^2.$$

With the full centroid value and all else held fixed, the sum is 67.28 mV and $C=2.38$ µF/cm$^2$, which is 9% lower. Expressed as SiO$_2$ thickness, the confinement term is 0.28 nm instead of 0.41 nm.

For relaxation, $M=3+11(10)/32=6.44$ in units of $10^{12}$ cm$^{-2}$. The bracket in (e) is $1-110/(192\times6.44)=0.911$, the factor is 0.626, and the rise is $0.626\times19.09=12.0$ meV. With this rise in place of 13.12 meV, the capacitance is 2.66 µF/cm$^2$.

### (g) How far the numbers can be trusted

*Compare with calculations that drop the trial orbital and the single subband, and size the remaining omissions.*

**Solution.** A self-consistent Schrödinger-Poisson calculation with one subband finds the orbital freely. The Fang-Howard total energy lies 3% above its value. The centroid is 1.157 nm and the frozen factor 0.733, so the factor differs visibly from $11/16$. The product, $0.733\times1.157=0.848$ nm, agrees with the Fang-Howard length in this example, because the two differences compensate. The relaxed factor is 0.663.

At 300 K the same type of calculation, with higher subbands and the other valleys, puts 81% of the electrons in the lowest subband. The centroid moves out to 1.335 nm. The lowest level rises by 12.2 meV per $10^{12}$ cm$^{-2}$, and the Fermi level, measured from the surface edge, by 18.1 meV. The frozen model gives $13.1+6.9=20.0$ meV for the latter. The capacitance becomes 2.70 µF/cm$^2$, so the frozen one-subband value is 3% low.

The chosen densities and layer thicknesses are rough, typical values for a planar device with a doped body. Its real oxide barrier is finite, which breaks the hard-wall assumption. With a flat 3.1 eV SiO$_2$ barrier, an assumed oxide mass of $0.5\,m_0$ and the potential held fixed, the centroid moves 0.12 nm towards the gate. If the whole profile shifted rigidly, the mean smaller depth would fall from 0.85 to 0.73 nm and the frozen rise from 13.1 to about 11.3 meV. Holding the potential fixed overstates the shift, because the Hartree potential moves with the charge. Self-consistently the centroid moves about 0.09 nm and the rise falls by about 1.4 meV, or by 1.1 to 1.6 meV for oxide masses from 0.3 to $0.7\,m_0$. This is comparable to the thermal and relaxation effects. In a thin fin or sheet, confinement comes from two sides, and neither the orbital nor its factor applies.

The other omissions are sized as follows.

- **Exchange.** For an ideal sheet at a thick SiO$_2$ interface (mean permittivity 7.8) and zero temperature it changes the Fermi-level rise by about $-3.3$ meV per $10^{12}$ cm$^{-2}$, a quarter of the subband term. The thickness of the real layer softens the repulsion at short distances. With the frozen Fang-Howard density under the present stack, the change is only about $-1.3$ meV at zero temperature, a tenth of the subband term.
- **Image force.** For a thick SiO$_2$ layer and no screening it would raise the level by about 19 meV. In the present stack the HfO$_2$ and the metal gate, which attract the electron, lie so close that they largely cancel this shift. With a frozen density this shift does not depend on $\delta N$ and leaves the slope unchanged.
- **Depletion curvature.** Over an assumed 30 nm depletion width it lowers the depletion energy by 2.7%. With the chosen $N_d$, this width means a depletion band bending of only 0.70 V, which requires a forward-biased body. An unbiased body needs about 1.1 V, so its width is nearer 50 nm and the correction about 1.7%. It does not enter the frozen slope at fixed depletion charge.
- **Tunnelling and breakdown.** A rough semiclassical estimate gives a gate leakage of some 60 A/cm$^2$, which depends exponentially on the assumed barriers and masses. The oxide fields are 6.0 MV/cm in SiO$_2$ and 1.2 MV/cm in HfO$_2$, below rough breakdown fields of 10 and 4 MV/cm.

The reference calculations are themselves effective-mass Hartree models with a hard wall. They test the trial orbital and the single-subband assumption, and they leave out exchange, correlation, oxide penetration and band nonparabolicity. A rough nonparabolicity of 0.5 eV$^{-1}$ would lower the density-of-states rise from 6.9 to about 6.3 meV. The values of the model and of the reference calculations are in the numerical output below.

## Computed results

```
Frozen factor, symbolic: 11/16
Frozen factor, Poisson with gate: 0.687501
Frozen factor, diagonalization: 0.687503
Half mean separation / centroid: 0.3125
Input N, N_dep: 1e+13, 3e+12 cm^-2
Input permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
Input thickness SiO2, HfO2: 0.5, 2.0 nm
Input Si masses long., transv.: 0.916, 0.19 m0
Input doping: 1e+18 cm^-3
Thermal energy at 300 K: 25.85 meV
Fang-Howard b: 2.431 1/nm
Centroid: 1.234 nm
Mean of the smaller depth: 0.8485 nm
Kinetic energy: 61.44 meV
Depletion energy: 57.26 meV
Hartree energy in level: 131.2 meV
Subband energy above surface edge: 249.9 meV
Added electrons: 1e+12 cm^-2
Added charge: 0.1602 uC/cm^2
Centroid-value rise: 19.09 meV
Frozen subband rise: 13.12 meV
Density-of-states rise, 300 K: 6.903 meV
Oxide rise: 41.29 meV
Stack equivalent oxide thickness: 0.89 nm
Centroid-value oxide equivalent: 0.4114 nm
Frozen-shift oxide equivalent: 0.2828 nm
Gate capacitance, factor 11/16: 2.613 uF/cm^2
Gate capacitance, factor 1: 2.381 uF/cm^2
Relaxed factor, example: 0.6263
Relaxed factor, no depletion: 0.5729
Fang-Howard total energy excess: 3.05 %
One-subband SP centroid: 1.157 nm
One-subband SP frozen factor: 0.7326
One-subband SP relaxed factor: 0.6633
300 K SP centroid: 1.335 nm
300 K SP share in lowest subband: 81.1 %
300 K SP lowest-level factor: 0.5894
300 K SP lowest-level rise: 12.17 meV
300 K SP Fermi-level rise: 18.1 meV
Simple-model Fermi-level rise: 20.03 meV
Gate capacitance, 300 K SP: 2.697 uF/cm^2
Input barriers SiO2, HfO2: 3.1, 1.5 eV
Input oxide masses SiO2, HfO2: 0.5, 0.2 m0
Centroid shift by penetration: 0.117 nm
Electron share in oxide: 0.2 %
Rough gate leakage (WKB): 6e+01 A/cm^2
Rough escape rate per electron: 4e+07 1/s
Ideal-sheet exchange change: -3.3 meV
Image shift of level: 19 meV
Depletion width: 30 nm
Depletion curvature correction: 2.7 %
Field in SiO2: 6.03 MV/cm
Field in HfO2: 1.18 MV/cm
Rough breakdown SiO2, HfO2: 10, 4 MV/cm
```
